# Sulfur chemical potential from the H2S to H2 pressure ratio: verification in Python

```python
# Result under test: sulfur exchanged in equilibrium with ideal H2S and H2 has
#   mu_S = mu_H2S - mu_H2 = g_H2S(T) - g_H2(T) + kT ln(r),  r = p_H2S/p_H2,
# so at fixed T and fixed equilibrated r the total pressure P drops out.
# g_i: chemical potential at standard pressure; k: Boltzmann constant.
# Energy zero: H2 and half an S2 molecule in their ground states (with
# zero-point energy); H2S then lies at -D0. Energies in eV, except that
# dft_energy returns hartree; pressures in Pa inside the functions, lengths
# of molecules in angstrom.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, logsumexp
from pyscf import gto, dft
from pyscf.data import elements

EV = const.e
HARTREE = const.physical_constants["Hartree energy"][0]
HARTREE_EV = HARTREE / EV
AMU = const.atomic_mass
TORR = const.torr
BAR = const.bar
KB_EV = const.k / EV
M_H, M_S = elements.MASSES[1], elements.MASSES[16]


# ---------- electronic structure ----------
def dft_energy(atoms, spin, basis="def2-svp", functional="pbe0", level=2):
    mol = gto.M(atom=atoms, basis=basis, spin=spin, verbose=0)
    field = dft.UKS(mol) if spin else dft.RKS(mol)
    field.xc = functional
    field.grids.level = level
    field.conv_tol = 1e-9
    energy = field.kernel()
    assert field.converged
    return energy


def quantum_ev(curvature, mass):
    """hbar*omega in eV; curvature in hartree/angstrom^2, mass in u."""
    omega = np.sqrt(curvature * HARTREE / 1e-20 / (mass * AMU))
    return const.hbar * omega / EV


def pair_atoms(symbol, r):
    return [(symbol, (0, 0, 0)), (symbol, (0, 0, r))]


def diatomic(symbol, guess, spin, atom_mass):
    step = 0.04
    x = np.arange(-2, 3)
    e = np.array([dft_energy(pair_atoms(symbol, guess + step * i), spin)
                  for i in x])
    poly = np.poly1d(np.polyfit(x, e - e[2], 4))
    x_min = brentq(poly.deriv(), -1.5, 1.5)
    curvature = poly.deriv(2)(x_min) / step**2
    r = guess + step * x_min
    inertia = 0.5 * atom_mass * AMU * (r * 1e-10)**2
    return r, [quantum_ev(curvature, atom_mass / 2)], [inertia]


def bent_xyz(r1, r2, angle):
    return np.array([[0, 0, 0], [r1, 0, 0],
                     [r2 * np.cos(angle), r2 * np.sin(angle), 0]])


def bent_atoms(r1, r2, angle):
    return list(zip(["S", "H", "H"], bent_xyz(r1, r2, angle).tolist()))


def internals(flat):
    s, h1, h2 = flat.reshape(3, 3)
    a, b = h1 - s, h2 - s
    ra, rb = np.linalg.norm(a), np.linalg.norm(b)
    return np.array([ra, rb, np.arccos(a @ b / (ra * rb))])


def hydrogen_sulfide():
    r0, a0, dr, da = 1.35, np.radians(93), 0.03, 0.08
    pts = np.array([(-2, 0), (-1, 0), (0, 0), (1, 0), (2, 0),
                    (0, 1), (0, -1), (1, 1), (-1, -1)], float)
    e = np.array([dft_energy(bent_atoms(r0 + dr*x, r0 + dr*x, a0 + da*t), 0)
                  for x, t in pts])
    x, t = pts.T
    table = np.column_stack([x**0, x, x**2, x**3, x**4, t, t**2, x * t])
    c = np.linalg.lstsq(table, e - e[2], rcond=None)[0]
    x = t = 0.0
    for _ in range(60):
        t = -(c[5] + c[7] * x) / (2 * c[6])
        slope = c[1] + 2*c[2]*x + 3*c[3]*x**2 + 4*c[4]*x**3 + c[7]*t
        x -= slope / (2*c[2] + 6*c[3]*x + 12*c[4]*x**2)
    assert abs(x) < 1.5 and abs(t) < 1.5
    r, angle = r0 + dr * x, a0 + da * t
    f_sym = (2*c[2] + 6*c[3]*x + 12*c[4]*x**2) / dr**2
    f_anti = (dft_energy(bent_atoms(r + dr, r - dr, angle), 0)
              - dft_energy(bent_atoms(r, r, angle), 0)) / dr**2
    f_rr, f_rs = (f_sym/2 + f_anti) / 2, (f_sym/2 - f_anti) / 2
    f_ra, f_aa = c[7] / (2 * dr * da), 2 * c[6] / da**2
    force = np.array([[f_rr, f_rs, f_ra], [f_rs, f_rr, f_ra],
                      [f_ra, f_ra, f_aa]])
    xyz = bent_xyz(r, r, angle)
    flat, d = xyz.ravel(), 1e-4
    b_matrix = np.array([(internals(flat + d*u) - internals(flat - d*u))
                         / (2*d) for u in np.eye(9)]).T
    masses = np.array([M_S, M_H, M_H])
    weighted = b_matrix / np.sqrt(np.repeat(masses, 3))
    eig = np.linalg.eigvalsh(weighted.T @ force @ weighted)[-3:]
    # antisymmetric stretch has a closed form: checks the mode analysis
    anti = f_anti * (1/M_H + (1 - np.cos(angle)) / M_S)
    assert np.min(abs(eig / anti - 1)) < 1e-5
    xyz = xyz - masses @ xyz / masses.sum()
    tensor = sum(m * (p @ p * np.eye(3) - np.outer(p, p))
                 for m, p in zip(masses, xyz))
    moments = np.linalg.eigvalsh(tensor) * AMU * 1e-20
    return r, angle, [quantum_ev(v, 1.0) for v in eig], list(moments)


r_h2, quanta_h2, inertia_h2 = diatomic("H", 0.76, 0, M_H)
r_s2, quanta_s2, inertia_s2 = diatomic("S", 1.90, 2, M_S)
r_sh, angle_hsh, quanta_h2s, inertia_h2s = hydrogen_sulfide()


def reaction_energy(functional):
    """Electronic energy of H2S -> H2 + S2/2 in eV."""
    opts = dict(basis="def2-tzvp", functional=functional, level=3)
    e_h2 = dft_energy(pair_atoms("H", r_h2), 0, **opts)
    e_s2 = dft_energy(pair_atoms("S", r_s2), 2, **opts)
    e_h2s = dft_energy(bent_atoms(r_sh, r_sh, angle_hsh), 0, **opts)
    return (e_h2 + e_s2 / 2 - e_h2s) * HARTREE_EV


de_pbe0, de_pbe = reaction_energy("pbe0"), reaction_energy("pbe,pbe")


# ---------- ideal-gas chemical potentials ----------
def make_species(de, scale=1.0):
    q = {"H2": quanta_h2, "S2": quanta_s2, "H2S": quanta_h2s}
    q = {name: scale * np.array(v) for name, v in q.items()}
    d0 = de + (q["H2"].sum() + q["S2"].sum() / 2 - q["H2S"].sum()) / 2
    return {
        "H2S": dict(mass=2*M_H + M_S, quanta=q["H2S"], inertia=inertia_h2s,
                    spin_deg=1, energy=-d0),
        "H2": dict(mass=2*M_H, quanta=q["H2"], inertia=inertia_h2,
                   spin_deg=1, energy=0.0),
        "S2": dict(mass=2*M_S, quanta=q["S2"], inertia=inertia_s2,
                   spin_deg=3, energy=0.0)}


def wavelength(sp, temp):
    return const.h / np.sqrt(2*np.pi * sp["mass"] * AMU * const.k * temp)


def rotation_classical(sp, temp):
    ratio = 8*np.pi**2 * np.array(sp["inertia"]) * const.k * temp / const.h**2
    if len(ratio) == 1:
        return ratio[0] / 2
    return np.sqrt(np.pi * np.prod(ratio)) / 2


def internal_factor(sp, temp):
    vib = np.prod(1 / (1 - np.exp(-sp["quanta"] / (KB_EV * temp))))
    return rotation_classical(sp, temp) * vib * sp["spin_deg"]


def mu(sp, temp, pressure):
    arg = pressure * wavelength(sp, temp)**3 / (const.k * temp)
    return sp["energy"] + KB_EV*temp * np.log(arg / internal_factor(sp, temp))


def mu_sulfur(ratio, temp, sp):
    return (mu(sp["H2S"], temp, BAR) - mu(sp["H2"], temp, BAR)
            + KB_EV * temp * np.log(ratio))


species = make_species(de_pbe0)
T, P_TOTAL, RATIO = 1100.0, 10 * TORR, 0.1
kT = KB_EV * T
mu_s = mu_sulfur(RATIO, T, species)


# ---------- test: chemical potentials from explicit level sums ----------
def rotation_levels(name, temp):
    b = const.h**2 / (8*np.pi**2 * np.array(species[name]["inertia"]))
    b = b / (const.k * temp)
    if name != "H2S":
        j = np.arange(3000)
        even, odd = (0.25, 0.75) if name == "H2" else (0.0, 1.0)
        weight = np.where(j % 2 == 0, even, odd)
        return np.sum(weight * (2*j + 1) * np.exp(-b[0] * j * (j + 1)))
    total = 0.0
    for j in range(80):
        m, jj = np.arange(-j, j + 1), j * (j + 1)
        ham = np.diag((b[1] + b[2])/2 * (jj - m**2) + b[0] * m**2)
        if j > 0:
            low = m[:-2]
            off = (b[1] - b[2])/4 * np.sqrt((jj - low*(low + 1.0))
                                            * (jj - (low + 1.0)*(low + 2)))
            ham = ham + np.diag(off, 2) + np.diag(off, -2)
        total += (2*j + 1) * np.sum(np.exp(-np.linalg.eigvalsh(ham)))
    return total / 2


rotation_shift = {}
box = 1e-6
for name, sp in species.items():
    n_box = np.arange(1, int(8 * box / wavelength(sp, T)))
    level = const.h**2 / (8 * sp["mass"] * AMU * box**2 * const.k * T)
    z_box = np.sum(np.exp(-level * n_box.astype(float)**2))**3
    v = np.arange(400)
    z_vib = np.prod([np.sum(np.exp(-q * v / kT)) for q in sp["quanta"]])
    q_rot = rotation_levels(name, T)
    ln_z = np.log(z_box * z_vib * q_rot * sp["spin_deg"]) - sp["energy"] / kT
    count = P_TOTAL * box**3 / (const.k * T)

    def helmholtz(n):
        return -kT * (n * ln_z - gammaln(n + 1))
    mu_levels = helmholtz(count + 1) - helmholtz(count)
    # tolerance: classical rotation errs by about kT*Theta/(3T) for H2
    assert abs(mu_levels - mu(sp, T, P_TOTAL)) < 4e-3
    rotation_shift[name] = -kT * np.log(q_rot / rotation_classical(sp, T))
shift_rotation = rotation_shift["H2S"] - rotation_shift["H2"]


# ---------- test: canonical sum for sulfur on surface sites ----------
SITES = 200
site_energy = round(float(mu_s), 1)


def ln_single(name, volume):
    sp = species[name]
    return (np.log(volume / wavelength(sp, T)**3 * internal_factor(sp, T))
            - sp["energy"] / kT)


def site_weight(n):
    return (gammaln(SITES + 1) - gammaln(n + 1) - gammaln(SITES - n + 1)
            - n * site_energy / kT)


def mean_coverage(n, ln_w):
    return np.sum(n * np.exp(ln_w - logsumexp(ln_w))) / SITES


def coverage_exchange(pressure):
    n_h2s, n_h2 = 1e6, 1e6 / RATIO
    volume = (n_h2s + n_h2) * const.k * T / pressure
    n = np.arange(SITES + 1.0)
    ln_w = (site_weight(n)
            + (n_h2s - n) * ln_single("H2S", volume) - gammaln(n_h2s - n + 1)
            + (n_h2 + n) * ln_single("H2", volume) - gammaln(n_h2 + n + 1))
    return mean_coverage(n, ln_w)


def coverage_s2_only(pressure):
    n_s2 = 1e6
    volume = n_s2 * const.k * T / pressure
    n = np.arange(0, SITES + 1.0, 2)
    ln_w = (site_weight(n) + (n_s2 - n/2) * ln_single("S2", volume)
            - gammaln(n_s2 - n/2 + 1))
    return mean_coverage(n, ln_w)


def coverage_formula(mu_value):
    return 1 / (1 + np.exp((site_energy - mu_value) / kT))


cover_low, cover_high = [coverage_exchange(p*TORR) for p in (1, 1000)]
assert abs(cover_low - coverage_formula(mu_s)) < 1e-3
assert abs(cover_high - coverage_formula(mu_s)) < 1e-3

# ---------- gas-phase equilibrium with S2 ----------
delta_g = (mu(species["H2"], T, BAR) + mu(species["S2"], T, BAR) / 2
           - mu(species["H2S"], T, BAR))
K_DISS = np.exp(-delta_g / kT)
p_s2 = BAR * (K_DISS * RATIO)**2
s2_cover = [coverage_s2_only(f * p_s2) for f in (1, 100)]
for factor, value in zip((1, 100), s2_cover):
    expected = mu_s + kT/2 * np.log(factor)
    assert abs(value - coverage_formula(expected)) < 1e-3
assert s2_cover[1] - s2_cover[0] > 0.05


def amounts(logit, sulfur, surplus_h2):
    """H2S, H2, S2 amounts; logit = ln(alpha/(1-alpha))."""
    alpha = 1 / (1 + np.exp(-logit))
    return np.array([sulfur / (1 + np.exp(logit)),
                     surplus_h2 + sulfur * alpha, sulfur * alpha / 2])


def minimized_mixture(sulfur, surplus_h2, pressure):
    names = ("H2S", "H2", "S2")

    def gibbs(logit):
        n = amounts(logit, sulfur, surplus_h2)
        return sum(a * mu(species[s], T, pressure * a / n.sum())
                   for a, s in zip(n, names))
    best = minimize_scalar(gibbs, bounds=(-16, 16), method="bounded",
                           options={"xatol": 1e-9}).x
    n = amounts(best, sulfur, surplus_h2)
    mu_half_s2 = mu(species["S2"], T, pressure * n[2] / n.sum()) / 2
    return n[0] / n[1], mu_half_s2


# same equilibrated ratio at different total pressures gives the same mu_S
fixed_ratio = []
for torr in (1, 10, 760):
    pressure = torr * TORR
    p_h2 = (pressure - p_s2) / (1 + RATIO)
    assert p_h2 > 2 * p_s2
    sulfur = (RATIO * p_h2 + 2 * p_s2) / pressure
    surplus = (p_h2 - 2 * p_s2) / pressure
    ratio_found, mu_found = minimized_mixture(sulfur, surplus, pressure)
    assert abs(ratio_found / RATIO - 1) < 2e-3
    assert abs(mu_found - mu_s) < 2e-4
    fixed_ratio.append((torr, sulfur / (sulfur + surplus), mu_found))


def feed_equilibrium(feed_h2s, feed_h2, pressure):
    def imbalance(logit):
        n = amounts(logit, feed_h2s, feed_h2)
        return (np.log(pressure * n[2] / n.sum() / BAR)
                - 2 * np.log(K_DISS * n[0] / n[1]))
    logit = brentq(imbalance, -30, 30, xtol=1e-12)
    n = amounts(logit, feed_h2s, feed_h2)
    return 1 / (1 + np.exp(-logit)), n[0] / n[1]


feed_rows = []
for torr in (0.01, 0.1, 1, 10, 100, 760):
    alpha, ratio = feed_equilibrium(0.1, 1.0, torr * TORR)
    mu_feed = mu_sulfur(ratio, T, species)
    mu_min = minimized_mixture(0.1, 1.0, torr * TORR)[1]
    assert abs(mu_feed - mu_min) < 2e-4
    feed_rows.append((torr, alpha, ratio, mu_feed))
assert np.all(np.diff([row[3] for row in feed_rows]) > 0)
assert np.all(np.diff([row[1] for row in feed_rows]) < 0)
assert abs(feed_rows[-1][2] / 0.1 - 1) < 0.01
pure_rows = []
for torr in (1, 10, 100):
    alpha, ratio = feed_equilibrium(1.0, 0.0, torr * TORR)
    mu_pure = mu_sulfur(ratio, T, species)
    assert abs(mu_pure - minimized_mixture(1.0, 0.0, torr*TORR)[1]) < 2e-4
    pure_rows.append((torr, alpha, ratio, mu_pure))

# ---------- sizes of neglected effects ----------
LJ_SIGMA = np.array([3.6, 2.9])   # angstrom, round values for H2S, H2
LJ_DEPTH = np.array([300., 40.])  # kelvin, round values for H2S, H2


def second_virial(i, j):
    """Second virial coefficient in m^3 per molecule."""
    sigma = (LJ_SIGMA[i] + LJ_SIGMA[j]) / 2
    depth = np.sqrt(LJ_DEPTH[i] * LJ_DEPTH[j])

    def integrand(r):
        s6 = (sigma / r)**6
        return -np.expm1(-4 * depth / T * (s6**2 - s6)) * r**2
    inner = 0.5**3 / 3
    value = inner + quad(integrand, 0.5, 10, limit=200)[0]
    return 2*np.pi * (value + quad(integrand, 10, 300, limit=200)[0]) * 1e-30


virial = np.array([[second_virial(i, j) for j in (0, 1)] for i in (0, 1)])
fractions = np.array([RATIO, 1.0]) / (1 + RATIO)


def nonideal_shift(pressure):
    return 2 * pressure * fractions @ (virial[0] - virial[1]) / EV


def excess_gibbs(n):
    return P_TOTAL * (n @ virial @ n) / n.sum() / EV


swap = np.array([1e-3, -1e-3])
numeric = (excess_gibbs(fractions + swap)
           - excess_gibbs(fractions - swap)) / 2e-3
assert abs(numeric / nonideal_shift(P_TOTAL) - 1) < 1e-6
shift_functional = mu_sulfur(RATIO, T, make_species(de_pbe)) - mu_s
# zero of energy is kept at the S2 ground state of each variant
shift_frequency = mu_sulfur(RATIO, T, make_species(de_pbe0, 0.97)) - mu_s
shift_temperature = mu_sulfur(RATIO, T + 10, species) - mu_s

# ---------- output ----------
print("Level: PBE0/def2-TZVP energies, PBE0/def2-SVP geometry and modes")
print(f"Bond lengths H2, S2, S-H: {r_h2:.4f}, {r_s2:.4f}, {r_sh:.4f} angstrom")
print(f"H-S-H angle: {np.degrees(angle_hsh):.2f} degree")
print(f"Vibrational quanta H2, S2: {quanta_h2[0]:.4f}, {quanta_s2[0]:.4f} eV")
print("Vibrational quanta H2S:", ", ".join(f"{q:.4f}" for q in quanta_h2s),
      "eV")
print(f"H2S -> H2 + S2/2, electronic energy: {de_pbe0:.4f} eV")
print(f"Same with zero-point energy, D0: {-species['H2S']['energy']:.4f} eV")
print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Total pressure: {P_TOTAL/TORR:.1f} Torr; equilibrated r: {RATIO}")
p_h2 = (P_TOTAL - p_s2) / (1 + RATIO)
print(f"Partial pressures H2S, H2: {RATIO*p_h2/TORR:.4f}, "
      f"{p_h2/TORR:.4f} Torr")
for name in ("H2S", "H2", "S2"):
    print(f"g_{name} at 1 bar: {mu(species[name], T, BAR):.4f} eV")
print(f"g_H2S - g_H2: {mu_sulfur(1.0, T, species):.4f} eV")
print(f"kT ln r: {kT*np.log(RATIO):.4f} eV")
print(f"mu_S from half S2 ground state: {mu_s:.4f} eV "
      f"= {mu_s*EV*const.N_A/1000:.1f} kJ/mol")
print(f"mu_S from half S2 gas at 1 bar, same T: "
      f"{mu_s - mu(species['S2'], T, BAR)/2:.4f} eV")
print(f"Change of mu_S per decade of r: {kT*np.log(10):.4f} eV")
print(f"K of H2S = H2 + S2/2 (standard 1 bar): {K_DISS:.5f}")
print(f"Equilibrium S2 pressure: {p_s2/TORR:.6f} Torr")
for ratio in (0.01, 1.0):
    print(f"mu_S at r = {ratio}: {mu_sulfur(ratio, T, species):.4f} eV")
for temp in (1000.0, 1200.0):
    print(f"mu_S at r = 0.1, {temp:.0f} K: "
          f"{mu_sulfur(RATIO, temp, species):.4f} eV")
print("Fixed equilibrated r = 0.1, from Gibbs minimization:")
for torr, content, value in fixed_ratio:
    print(f"  P {torr} Torr: S atoms per H2 unit {content:.5f}, "
          f"mu_S {value:.4f} eV")
print("Fixed feed H2S:H2 = 1:10:")
for torr, alpha, ratio, value in feed_rows:
    print(f"  P {torr} Torr: dissociated {alpha:.5f}, r {ratio:.5f}, "
          f"mu_S {value:.4f} eV")
print("Pure H2S feed:")
for torr, alpha, ratio, value in pure_rows:
    print(f"  P {torr} Torr: dissociated {alpha:.4f}, r {ratio:.4f}, "
          f"mu_S {value:.4f} eV")
print(f"Surface site energy in the coverage test: {site_energy:.1f} eV")
print(f"Coverage, H2S/H2 at 1 and 1000 Torr: {cover_low:.4f}, "
      f"{cover_high:.4f}")
print(f"Coverage, S2 only at p_S2 and 100 p_S2: {s2_cover[0]:.4f}, "
      f"{s2_cover[1]:.4f}")
print(f"Shift of mu_S, PBE for PBE0 energies: {shift_functional:.4f} eV")
print(f"Shift of mu_S, frequencies 3% lower: {shift_frequency:.4f} eV")
print(f"Shift of mu_S, quantum rotation: {shift_rotation:.5f} eV")
print(f"Shift of mu_S, 10 K hotter: {shift_temperature:.4f} eV")
print(f"Shift of mu_S, non-ideal gas at 10 Torr: "
      f"{nonideal_shift(P_TOTAL):.2e} eV")
print(f"Shift of mu_S, non-ideal gas at 760 Torr: "
      f"{nonideal_shift(760*TORR):.2e} eV")
print("OK")
```

Printed output:

```
Level: PBE0/def2-TZVP energies, PBE0/def2-SVP geometry and modes
Bond lengths H2, S2, S-H: 0.7607, 1.9039, 1.3491 angstrom
H-S-H angle: 92.16 degree
Vibrational quanta H2, S2: 0.5440, 0.0925 eV
Vibrational quanta H2S: 0.1474, 0.3378, 0.3411 eV
H2S -> H2 + S2/2, electronic energy: 0.9370 eV
Same with zero-point energy, D0: 0.8189 eV
Temperature: 1100 K; kT: 0.09479 eV
Total pressure: 10.0 Torr; equilibrated r: 0.1
Partial pressures H2S, H2: 0.9086, 9.0865 Torr
g_H2S at 1 bar: -3.3076 eV
g_H2 at 1 bar: -1.5925 eV
g_S2 at 1 bar: -2.7349 eV
g_H2S - g_H2: -1.7151 eV
kT ln r: -0.2183 eV
mu_S from half S2 ground state: -1.9334 eV = -186.5 kJ/mol
mu_S from half S2 gas at 1 bar, same T: -0.5660 eV
Change of mu_S per decade of r: 0.2183 eV
K of H2S = H2 + S2/2 (standard 1 bar): 0.02553
Equilibrium S2 pressure: 0.004888 Torr
mu_S at r = 0.01: -2.1517 eV
mu_S at r = 1.0: -1.7151 eV
mu_S at r = 0.1, 1000 K: -1.8234 eV
mu_S at r = 0.1, 1200 K: -2.0450 eV
Fixed equilibrated r = 0.1, from Gibbs minimization:
  P 1 Torr: S atoms per H2 unit 0.10073, mu_S -1.9334 eV
  P 10 Torr: S atoms per H2 unit 0.09189, mu_S -1.9334 eV
  P 760 Torr: S atoms per H2 unit 0.09092, mu_S -1.9334 eV
Fixed feed H2S:H2 = 1:10:
  P 0.01 Torr: dissociated 0.72583, r 0.02556, mu_S -2.0627 eV
  P 0.1 Torr: dissociated 0.38445, r 0.05928, mu_S -1.9830 eV
  P 1 Torr: dissociated 0.08820, r 0.09038, mu_S -1.9430 eV
  P 10 Torr: dissociated 0.01051, r 0.09884, mu_S -1.9345 eV
  P 100 Torr: dissociated 0.00107, r 0.09988, mu_S -1.9335 eV
  P 760 Torr: dissociated 0.00014, r 0.09998, mu_S -1.9334 eV
Pure H2S feed:
  P 1 Torr: dissociated 0.5937, r 0.6843, mu_S -1.7511 eV
  P 10 Torr: dissociated 0.3611, r 1.7689, mu_S -1.6611 eV
  P 100 Torr: dissociated 0.1913, r 4.2264, mu_S -1.5785 eV
Surface site energy in the coverage test: -1.9 eV
Coverage, H2S/H2 at 1 and 1000 Torr: 0.4128, 0.4128
Coverage, S2 only at p_S2 and 100 p_S2: 0.4128, 0.8755
Shift of mu_S, PBE for PBE0 energies: 0.1024 eV
Shift of mu_S, frequencies 3% lower: -0.0053 eV
Shift of mu_S, quantum rotation: 0.00220 eV
Shift of mu_S, 10 K hotter: -0.0111 eV
Shift of mu_S, non-ideal gas at 10 Torr: 5.18e-08 eV
Shift of mu_S, non-ideal gas at 760 Torr: 3.94e-06 eV
OK
```
